The Siegert relation and speckle dose noise in ArF exposure

In the model exposure treated here, ArF pulses of equal energy and identical mean shape deliver a dose to one point of the wafer that varies by 5.26 % rms from pulse to pulse. The effective pulse duration is 100 ns and the coherence time of the light is 0.276 ns, so a pulse spans 362 coherence times, and 1/√362 is 5.26 %. This appendix derives why the fluctuation has this size. The central step is the Siegert relation between intensity and field correlations.

**1. Definitions and assumptions**

Let E(t) be one polarization component of the field at a fixed point, in complex form with time factors exp(−iωt), ω > 0. The intensity is I(t) = |E(t)|², in units that absorb the constant factor. Angle brackets denote an ensemble average; equating it to a time average requires ergodicity in addition. For a stationary field define

g1(τ) = ⟨E*(t) E(t+τ)⟩ / ⟨I⟩

g2(τ) = ⟨I(t) I(t+τ)⟩ / ⟨I⟩².

The field is assumed to have zero mean and to be jointly Gaussian: its real and imaginary parts at any set of times have a joint normal distribution. It is also jointly circular:

⟨E(t) E(t+τ)⟩ = 0 for every τ.

Circularity at τ = 0 alone would not suffice. The full condition follows if all second moments are stationary. Write E as a superposition of terms exp(−iωt). Shifting both times by s multiplies each contribution to ⟨E(t)E(t+τ)⟩ by exp[−i(ω+ω′)s]. Stationarity forbids any dependence on s, and averaging over a long range of s removes every contribution, because ω+ω′ > 0. In ⟨E*(t)E(t+τ)⟩ the factor is exp[i(ω−ω′)s] instead, so equal frequencies survive.

The result to be shown is

g2(τ) = 1 + |g1(τ)|².

Removing the carrier from E changes the phase of g1 but not its modulus, so a slow envelope may be used in place of E.

**2. Factorization of the fourth moment**

Start with one complex normal variable w of probability density exp(−|w|²)/π. The angular integral of wⁿ(w*)ᵐ vanishes unless n = m. For n = m, with s = |w|²,

⟨|w|²ⁿ⟩ = ∫₀^∞ sⁿ exp(−s) ds = n!.

Expand an exponential in w and w*. The Gaussian density decays fast enough for term-by-term averaging:

⟨exp(α*w + βw*)⟩ = Σₙ (α*β)ⁿ n!/(n!)² = exp(α*β).

Now let z be a column of jointly circular Gaussian variables with covariance Cᵢⱼ = ⟨zᵢ zⱼ*⟩. This matrix is Hermitian and has no negative eigenvalues, so it can be written C = AA†. The column Aw, with independent standard components in w, has the same covariance and is also circular. Second moments fix a zero-mean Gaussian distribution, so z may be represented as Aw. For constant columns a and b,

a†z + z†b = (A†a)†w + w†(A†b).

The components of w are independent, so their averages multiply:

⟨exp(a†z + z†b)⟩ = exp[(A†a)†(A†b)] = exp(a†Cb).

Treat the aᵢ* and bⱼ as independent variables. Differentiating the left side once with respect to each of b₁, b₂, a₃* and a₄*, then setting all of them to zero, gives ⟨z₁*z₂*z₃z₄⟩. On the right, the one term of the exponential series with two factors from a* and two from b is

½(a†Cb)² = ½ Σ aᵢ* aₖ* Cᵢⱼ Cₖₗ bⱼ bₗ.

The pair (i,k) can be (3,4) or (4,3), and (j,l) can be (1,2) or (2,1). These four choices form two equal pairs, which cancel the factor ½:

⟨z₁*z₂*z₃z₄⟩ = C₃₁C₄₂ + C₃₂C₄₁
= ⟨z₁*z₃⟩⟨z₂*z₄⟩ + ⟨z₁*z₄⟩⟨z₂*z₃⟩.

Variables may coincide, since C need not be invertible. Set z₁ = z₃ = E(t) and z₂ = z₄ = E(t+τ):

⟨I(t)I(t+τ)⟩ = ⟨I⟩² + ⟨E*(t)E(t+τ)⟩⟨E*(t+τ)E(t)⟩.

The last two factors are complex conjugates, with product ⟨I⟩²|g1(τ)|². Division by ⟨I⟩² gives the Siegert relation.

**3. The same result from the memory of the field**

A second derivation shows where the excess correlation comes from. Split the later field into a remembered part and a residual r:

E(t+τ) = g1 E(t) + r.

Then ⟨E*(t)r⟩ = ⟨I⟩g1 − g1⟨I⟩ = 0, and circularity gives ⟨E(t)r⟩ = 0. Together these make every covariance between the real and imaginary parts of E(t) and r vanish. For jointly Gaussian variables this means independence. Since the two parts are uncorrelated, their powers add, and ⟨|r|²⟩ = ⟨I⟩(1 − |g1|²). The later intensity is

I(t+τ) = |g1|² I(t) + |r|² + 2 Re[g1* E*(t) r].

Multiply by I(t) and average. The last term vanishes because r is independent of E(t) and has zero mean. The moment formula with n = 2 gives ⟨I²⟩ = 2⟨I⟩², so

⟨I(t)I(t+τ)⟩/⟨I⟩² = 2|g1|² + (1 − |g1|²) = 1 + |g1|².

At zero delay g2 = 2. When the field has lost its memory, g1 → 0 and g2 → 1. The relation returns the modulus of g1, not its phase, so a measured g2 does not by itself determine the spectrum.

**4. Where the relation fails**

If the field is Gaussian but not circular, a third pairing appears. For any linear combination L of zero-mean jointly Gaussian variables, ⟨exp L⟩ = exp(⟨L²⟩/2). Take L = Σ sᵢyᵢ and compare the coefficients of s₁s₂s₃s₄. The result is the sum over all three ways of pairing four variables. Applied to E*(t), E(t), E*(t+τ) and E(t+τ), it gives

g2 = 1 + |g1|² + |⟨E(t)E(t+τ)⟩|²/⟨I⟩².

A purely real Gaussian amplitude therefore has g2(0) = 3.

A second failure is a field that is not Gaussian. Take M equal emitters with independent uniform phases φₙ and independent frequencies drawn from one spectrum:

E(t) = M^(−1/2) Σₙ exp(iφₙ − iωₙt).

The mean intensity is 1. In ⟨I(t)I(t+τ)⟩ the phase average keeps two sets of terms. Pairing each emitter with itself within each intensity gives M² terms equal to 1. Pairing two different emitters across the two intensities gives M(M−1) terms, each with average |g1|². After division by M²,

g2(τ) = 1 + (1 − 1/M)|g1(τ)|².

At |g1|² = 0.5273, one, two and three emitters give g2 = 1.0000, 1.2636 and 1.3515. A single emitter has constant intensity although its random frequency makes g1 fall. Loss of field coherence alone therefore does not imply intensity fluctuations. The Siegert value, 1.5273 here, is the limit of large M.

**5. Coherence time from the bandwidth**

A stationary field is a superposition of uncorrelated frequency components, so g1 is the Fourier transform of the normalized power spectrum. For a Gaussian line of standard deviation σ about the carrier, completing the square gives

g1(τ) = exp(−2π²σ²τ²).

The full width at half maximum is Δν = 2σ√(2 ln 2). Substitution gives

g1(τ) = exp[−(πΔντ)²/(4 ln 2)].

Define the coherence time as the area under |g1|². The Gaussian integral is

τc = ∫ |g1|² dτ = √π · √(2 ln 2)/(πΔν) = √(2 ln 2/π)/Δν.

For a narrow line, differentiating ν = c/λ gives Δν = cΔλ/λ². With λ = 193.4 nm and Δλ = 0.30 pm, Δν = 2.4045 GHz and

τc = 0.6643/(2.4045 GHz) = 0.276 ns.

At a delay of 0.16 ns, |g1|² = 0.3486 and the relation gives g2 = 1.3486. Simulated Gaussian fields with this spectrum gave 1.3493. At the five delays listed in the numerical output, simulation and relation differ by about 0.001 at most.

**6. From intensity correlation to dose**

A laser pulse is not stationary. Write its field as √p(t) u(t), where p is a fixed envelope and u is a stationary circular Gaussian field with ⟨|u|²⟩ = 1. The dose is proportional to

W = ∫ p(t)|u(t)|² dt, with ⟨W⟩ = ∫ p dt.

Apply the Siegert relation to u inside ⟨W²⟩. The term 1 gives ⟨W⟩², which the variance subtracts. With the contrast K defined as the standard deviation of W divided by its mean,

K² = ∫∫ p(t)p(t′)|g1(t−t′)|² dt dt′ / (∫ p dt)².

For numerical work the integrals become sums, with a time step that resolves τc.

There are two useful limits. If the pulse is much shorter than the coherence time, |g1| ≈ 1 throughout and K = 1: one speckle intensity governs the whole pulse. If p changes little during τc, then p(t′) ≈ p(t) wherever |g1|² is appreciable, and the inner integral gives p(t)τc. Hence

K² ≈ τc/T, T = (∫ p dt)²/∫ p² dt.

The example uses p(t) ∝ t exp(−t/b) for t > 0. Here ∫p dt = b² and ∫p²dt = 2(b/2)³ = b³/4, so T = 4b. With b = 25 ns, T = 100 ns and

K = √(0.2763/100) = 5.256 %.

The double integral gives the same value to the digits shown. A simulation of 8000 pulses gave 5.253 %; the statistical error of such an estimate is about 1/√(2 × 8000), or 0.8 % of the contrast.

For N pulses of equal weight with independent fields, the variance of the mean dose falls as 1/N:

K_N = K/√N = 5.256 %/√40 = 0.831 %.

At a mean dose of 30 mJ/cm² this is 0.249 mJ/cm² rms. If every pulse repeated the same speckle pattern, the contrast would stay at 5.256 % however many pulses were added.

**7. Displacement of a printed edge**

In a threshold resist the edge lies where the exposure equals a fixed value. Let the local exposure change by a relative amount δ. To first order, the shift Δx must restore the threshold:

I(x₀)δ + (dI/dx)Δx = 0, so |Δx| = |δ|/|d ln I/dx|.

Spatial variation of δ across Δx enters at second order. For the line image I(x) ∝ 1 + m cos(2πx/a), place the edge at x₀ = a/4, where the cosine vanishes. The logarithmic slope there has magnitude 2πm/a. With m = 0.70 and a = 80 nm it is 0.0550 nm⁻¹, and

rms Δx = 0.00831/(0.0550 nm⁻¹) = 0.151 nm.

This is the displacement of one edge. If both edges of a line receive the same dose error, they move in opposite directions and the width changes by twice the shift. Edges 40 nm apart need not receive the same error: with the disc-source coherence of section 8 the dose correlation at that distance is 0.53, and the rms width change is 1.75 times the shift. That source does not print this pitch; in the two-beam image of a small dipole source fully polarized along the lines the correlation is about m². If the amplitudes of the two orders give m = 0.70, it is 0.49 and the factor is about 1.73; a binary equal-line mask gives m = 0.91, a correlation of 0.82 and a factor of 1.91. If partial polarization lowers m from 0.91 to 0.70, the correlation stays near 0.83.

**8. Size of the neglected effects**

Each contrast factor below multiplies the contrast, with all other settings held fixed; the fixed-mode and photon-counting terms instead add to the variance.

Polarization. The resist responds to the sum of |Eⱼ|² over field components. Let Jᵢⱼ = ⟨EᵢEⱼ*⟩. The factorization gives a variance Σ|Jᵢⱼ|² = tr J², so

relative variance = tr J²/(tr J)².

This multiplies K² if all elements of J share the same temporal correlation. Two components with degree of polarization P have normalized eigenvalues (1±P)/2, whose squares sum to (1+P²)/2. For P = 0.95 the contrast factor is √0.951 = 0.975.

At high aperture even fully polarized illumination has several vector components. Consider a uniformly filled disc source of aperture 1.20, linearly polarized along x, in a resist of index 1.70. A plane wave at polar angle θ and azimuth φ has the field vector

(cos θ cos²φ + sin²φ, (cos θ − 1) sin φ cos φ, −sin θ cos φ).

Averaging its products over the mutually incoherent source points gives J and a contrast factor of 0.881. Reflections and aperture-dependent transmission are left out. This disc is not a source that prints the image of section 7: with a lens of aperture 1.35 and a binary equal-line mask of 80 nm pitch it gives a modulation below 0.05. A small dipole source polarized along the lines does print that pitch, and its vector factor at the edge is 0.999 for round poles of radius 0.10 in aperture units; sector poles of 35° and 60° opening, between 0.80 and 0.97 of the lens aperture, give 0.983 and 0.956.

Resist blur. The disc source has spatial coherence μ = 2J₁(v)/v, where J₁ is the Bessel function, v = 2π·NA·r/λ, NA is the source aperture and r the separation. Blur averages |μ|² over pairs of points. For small v, |μ|² ≈ 1 − v²/4. A Gaussian blur of s = 5 nm per axis gives ⟨r²⟩ = 4s², so the variance factor is about 1 − (2π·NA·s/λ)² = 1 − 0.195² = 0.962. Its square root is 0.981, in agreement with the full integral. If m is the modulation before blur, the same blur lowers the slope at the edge of section 7 by exp(−2π²s²/a²) = 0.926, so the edge shift rises by about 6 % although the contrast falls.

Delayed light. Consider first a two-path stretcher that superposes one delayed copy of the same field. For a power share R and a delay d ≫ τc, the field √(1−R) u(t) + √R u(t−d) has side peaks of height √[R(1−R)] in |g1| at τ = ±d. The variance is then multiplied by

1 + 2R(1−R)O, O = ∫p(t)p(t+d)dt/∫p²dt = exp(−d/b)(1+d/b).

With R = 0.5 and d = 30 ns, O = 0.663 and the variance factor is 1.331. The contrast factor is 1.154, which raises the single-pulse value to 6.065 %. Simulation gave 5.979 %, lower by 1.4 %, or somewhat under two statistical errors. The total envelope p was held fixed in this comparison. A real copy delays the envelope as well. With A(t) = √p(t) u(t), the field is √(1−R) A(t) + √R A(t−d). The two direct terms of the dose add up to ∫|A|² dt, the dose of the unstretched pulse, and the cross term, of zero mean, adds 2R(1−R)τc∫p(t)p(t+d)dt to the variance. The same factor 1 + 2R(1−R)O results, now relative to the unstretched pulse of envelope p: the contrast is 6.065 % at d = 30 ns although T grows to 120 ns, and for long delays it returns to 5.256 %, never falling below it while d ≫ τc. A copy with the same spatial pattern at the wafer therefore gains nothing from the longer T; a stretcher with such delays lowers the contrast only to the extent that its copy is decorrelated from the original. The increase above 5.256 % arises whenever the power transmission of the stretcher varies with frequency; three or four equal paths in steps of 30 ns give contrast factors of 1.29 and 1.38. It is absent when that transmission is flat. In a stretcher built as a loop around one beam splitter of amplitude transmission q, the copies have amplitudes q and −(1−q²)qⁿ⁻¹ for n ≥ 1 round trips. With ζ the phase factor of one round trip, they sum to (q − ζ)/(1 − qζ), whose modulus is 1 at every frequency. A lossless loop therefore leaves ∫|A|² dt, and with it the dose, unchanged: the contrast stays 5.256 % although T grows to 162 ns for q² = 0.5 and d = 30 ns. A power loss of 10 % per round trip gives a factor of 1.004.

Number of emitters. With M = 1000 the contrast factor is √(1−1/M) = 0.9995. This refers to pulse-to-pulse variation at one point. Holding the energy of every pulse fixed, which the Gaussian model does not do, gives about the same factor for M equal spatial modes; the 5.26 % for pulses of equal energy therefore requires many modes, and a single mode would show no variation. If the light reaches the wafer in M modes whose random spatial patterns stay fixed, the squared contrast across the wafer is about K²/N + 1/M, and adding pulses does not reduce the second term unless the patterns change or move; M = 1000 and N = 40 would give 3.3 % rather than 0.83 %. If the wafer moves by much more than a speckle size between pulses, as in a scan, both terms are divided by N and the same numbers give 0.97 %.

Photon counting. The Siegert relation above concerns classical intensity. For a given dose the absorbed photon number is taken as Poisson distributed, with a mean proportional to the dose. If its overall mean is n, its variance is n + n²K_N², so the relative variance is K_N² + 1/n. At 6.411 eV per photon, 30 mJ/cm² is 292 photons/nm². A square of side 40 nm that absorbs 10 % receives n ≈ 46 700, giving 0.463 % shot noise. Added in quadrature to 0.831 %, this makes 0.951 %. The sum uses the speckle contrast at a point; averaging over the square would lower that part, and a smaller square would raise the shot noise.

**9. Comparison with a real exposure**

The bandwidth, pulse duration, pulse count and dose are round values in the rough range of ArF immersion scanners; they do not describe a particular machine. The result depends on how the bandwidth is defined: if 0.30 pm is the width holding 95 % of the energy of a Gaussian line, a common laser specification, then τc = 0.460 ns and K = 6.78 %; a Lorentzian line of 0.30 pm full width gives 0.132 ns and 3.64 %. The 0.151 nm edge shift is a model result, not a measured roughness. A real scanning slit weights its pulses unequally, so N = 40 must be read as an effective number of equal pulses. Of the multiplicative factors sized above, the largest are those of equal delayed paths: two, three and four paths would raise 0.831 % to 0.96 %, 1.07 % and 1.15 %. The vector components would lower it to 0.73 % for the disc source; for a dipole polarized along the lines, the kind of source an 80 nm pitch needs, this reduction shrinks to about 2 % or less for poles up to 35° wide. The increases assume copies with the same spatial pattern at the wafer; they do not apply to a low-loss loop stretcher, and a stretcher that shifts or inverts the beam can weaken this correlation. A duration reached by stretching counts as T only to the extent that the copies are decorrelated. The added terms have about the same effect as the two-path copy: 1000 spatial modes in a scan give 0.97 %, and shot noise in the 40 nm square gives 0.95 %. A measured spectrum and pulse shape can replace the Gaussian line and the model envelope in the double integral for K², within two limits. Broadening by pulse-to-pulse jitter of the line centre or by a chirp within the pulse leaves the intensity unchanged and must be removed first: if the line without it has 0.6 of the measured 0.30 pm width, K is 6.8 %, not 5.3 %. The envelope must also not owe its length to correlated copies: the envelope after the lossless loop would give 4.13 %, while the contrast stays 5.256 %.

Computed results

```
Wavelength: 193.4 nm
Bandwidth, full width at half maximum: 0.30 pm
Frequency width: 2.4045 GHz
Coherence time: 0.2763 ns
Delay (ns), |g1|^2, g2 from relation, g2 simulated:
  0.00  1.0000  2.0000  2.0010
  0.08  0.7684  1.7684  1.7693
  0.16  0.3486  1.3486  1.3493
  0.24  0.0934  1.0934  1.0942
  0.48  0.0001  1.0001  1.0011
Pulse shape time b: 25.0 ns
Effective pulse duration T: 100.0 ns
Ratio T / coherence time: 362.0
Single-pulse contrast, double integral: 5.256 %
Single-pulse contrast, slow envelope: 5.256 %
Single-pulse contrast, simulated: 5.253 %
Number of simulated pulses: 8000
Number of equal exposure pulses: 40
Total dose contrast: 0.831 %
Mean dose: 30.0 mJ/cm2
Rms dose error: 0.249 mJ/cm2
Image pitch: 80.0 nm
Image modulation: 0.70
Log slope at edge: 0.05498 1/nm
Rms edge shift: 0.151 nm
g2(0) of a real Gaussian field: 3.000
Few-emitter test, |g1|^2: 0.5273
Few-emitter g2 for M = 1, 2, 3: 1.0000, 1.2636, 1.3515
Degree of polarization: 0.95
Contrast factor, incomplete polarization: 0.9753
Illumination aperture at wafer: 1.20
Resist refractive index: 1.70
Contrast factor, vector components: 0.8810
Resist blur, rms per axis: 5.0 nm
Contrast factor, resist blur: 0.9814
Echo delay: 30.0 ns
Echo share of power: 0.50
Contrast factor, echo: 1.1538
Single-pulse contrast with echo: 6.065 %
Single-pulse contrast with echo, simulated: 5.979 %
Emitter number: 1000
Contrast factor, emitters: 0.99950
Photon energy: 6.411 eV
Incident photons per area: 292.1 1/nm2
Side of square counting area: 40.0 nm
Absorbed fraction: 0.10
Absorbed photons in area: 46733
Relative shot noise: 0.463 %
Speckle and shot noise together: 0.951 %
```
